# Chalker scaling and critical spectral compressibility

**Conventions.** Non-interacting electrons move in a disordered sample of volume $L^d$ at a localisation transition. The mean density of states per volume and energy is $\nu$, so the mean level spacing is $\Delta=1/(\nu L^d)$ and the mean level density is $\rho=1/\Delta$. The symbol $\omega$ denotes an energy difference, and $\tau=t/\hbar$ is time in units of inverse energy. Angle brackets are disorder averages. The short-distance cutoff is $a$. All states considered lie in an energy range of width $w$ around the critical energy, in which the localisation length exceeds $L$. Prefactors of order one in the eigenstate correlations are set to one.

The fractal dimension $D_2$, with $0<D_2<d$, is defined by the scaling of the inverse participation ratio,
$$\int d^dr\,\langle|\psi(\mathbf r)|^4\rangle=L^{-D_2}a^{D_2-d}.$$
We write $\eta=d-D_2$ and $\mu=\eta/d$, so that $0<\mu<1$.

## Problem 1. Correlations within one eigenstate

Assume that for $a\le r\le L$ the correlation function $L^{2d}\langle|\psi(0)|^2|\psi(\mathbf r)|^2\rangle$ is a product of powers of $L$, $r$ and $a$, and that intensities at distance $L$ are uncorrelated. Find the function.

**Solution.** The function is dimensionless, so it has the form $L^x r^y a^z$ with $x+y+z=0$. At $r=L$ the average factorises into $\langle|\psi|^2\rangle^2=L^{-2d}$, and the function equals 1. This requires $z=0$ and $y=-x$. At $r=a$ it must match the participation ratio. Averages do not depend on position, hence
$$L^{2d}\langle|\psi|^4\rangle=L^{2d}\,L^{-d}L^{-D_2}a^{D_2-d}=(L/a)^{\eta}.$$
Therefore $x=\eta$ and
$$L^{2d}\langle|\psi(0)|^2|\psi(\mathbf r)|^2\rangle=(L/r)^{\eta}.$$

Normalisation requires the integral of this function over the sample to be of order $L^d$. For $d=2$, integration over a disc of radius $L$ gives
$$\int_0^L (L/r)^{\eta}\,2\pi r\,dr=\frac{2\pi L^2}{D_2},$$
which has the required scaling.

## Problem 2. Two eigenstates and the length $L_\omega$

Find the size $L_\omega$ of a box whose mean level spacing equals $\omega$. Then find the overlap of two eigenstates separated in energy by $\omega$, where $\Delta<\omega<w$. Use Chalker's hypothesis: inside a box of size $L_\omega$ the two states share one critical intensity profile, while their total weights in the box are uncorrelated.

**Solution.** Setting $1/(\nu L_\omega^d)=\omega$ gives
$$L_\omega=(\nu\omega)^{-1/d}.$$
The number of level spacings contained in $\omega$ is then $n=\omega/\Delta=(L/L_\omega)^d$.

Inside a box write $|\psi_i|^2=P_i\,\varphi$ and $|\psi_j|^2=P_j\,\varphi$, where $\varphi$ is the common profile normalised in the box. The mean weight is $\langle P_i\rangle=(L_\omega/L)^d$. Problem 1, applied to the box, gives $\langle\varphi(0)\varphi(\mathbf r)\rangle=L_\omega^{-2d}(L_\omega/r)^\eta$. Taking the weights as independent of the profile,
$$\langle|\psi_i(0)|^2|\psi_j(\mathbf r)|^2\rangle=\left(\frac{L_\omega}{L}\right)^{2d}L_\omega^{-2d}\left(\frac{L_\omega}{r}\right)^{\eta}.$$
Hence
$$L^{2d}\langle|\psi_i(0)|^2|\psi_j(\mathbf r)|^2\rangle=\left(\frac{L_\omega}{r}\right)^{\eta},\qquad a\le r\le L_\omega .$$
At $\omega=\Delta$ we have $L_\omega=L$, and the expression joins the single-state result.

At coincident points, $r=a$, define $\omega_0=1/(\nu a^d)$. The overlap becomes
$$C(\omega)=(L_\omega/a)^\eta=(|\omega|/\omega_0)^{-\mu}.$$
The overlap integral of two states is therefore
$$c(\omega)=\int d^dr\,\langle|\psi_i|^2|\psi_j|^2\rangle=L^{-d}(|\omega|/\omega_0)^{-\mu}.$$

## Problem 3. Return probability

A particle starts in a cell of volume $a^d$, with its energy components weighted by $g(E)=e^{-2(E-E_c)^2/w^2}$, where $E_c$ is the critical energy. Find the probability $p(t)$ of finding it in the same cell for $L\to\infty$ and $w\tau\gg1$. Normalise by the ratio of disorder averages.

**Solution.** The return amplitude before normalisation is $a^d\sum_i g(E_i)|\psi_i(0)|^2e^{-iE_i\tau}$. The squared norm of the initial state has the mean $a^d\nu\int g^2dE$. The averaged square of the amplitude is a double sum over levels. For $L\to\infty$ at fixed $\tau$, the terms with $i=j$ and the pairs with $\omega\sim\Delta$ drop out, and the sum becomes an integral with pair density $\rho^2$:
$$a^{2d}\nu^2\int dE\,d\omega\;g(E)\,g(E+\omega)\,C(\omega)\cos\omega\tau .$$
Completing the square gives $\int g(E)g(E+\omega)dE=e^{-\omega^2/w^2}\int g^2dE$. Division by the norm yields
$$p(t)=\frac{2}{\omega_0}\int_0^\infty d\omega\,e^{-\omega^2/w^2}\left(\frac{\omega}{\omega_0}\right)^{-\mu}\cos\omega\tau .$$
With $x=\omega\tau$ the Gaussian becomes $e^{-x^2/(w\tau)^2}$. For $w\tau\to\infty$ it acts as a convergence factor for
$$\int_0^\infty x^{-\mu}\cos x\,dx=\Gamma(1-\mu)\sin\frac{\pi\mu}{2}.$$
Since $1-\mu=D_2/d$,
$$p(t)=2\,\Gamma(1-\mu)\sin\!\left(\frac{\pi\mu}{2}\right)\left(\frac{\omega_0t}{\hbar}\right)^{-D_2/d}.$$
In a finite sample the corresponding range is $\hbar/w\ll t\ll\hbar/\Delta$.

## Problem 4. From eigenstate overlaps to level correlations

Let $A(\tau)=\sum_n e^{iE_n\tau}$ for $N$ levels in a stretch of constant mean density $\rho$, with $\tau\neq0$ and $\langle A\rangle=0$. The form factor is $K(\tau)=\langle|A|^2\rangle/N$. Find $K$ for $1/w\ll\tau\ll1/\Delta$ by adding a weak random potential $V(\mathbf r)$ with zero mean and $\langle V(\mathbf r)V(\mathbf r')\rangle=\epsilon\,\delta(\mathbf r-\mathbf r')$. The premises are:

- The level statistics at criticality are unchanged by the added disorder, once the critical energy and $\Delta$ are readjusted.
- Multifractality is weak, $\eta\ll d$. To leading order, each overlap integral is replaced by its mean $c(\omega)$, and products of two density fluctuations are dropped.

**Solution.** Perturbation theory to second order gives the level shifts
$$\delta E_n=V_{nn}+\sum_{m\ne n}\frac{|V_{nm}|^2}{E_n-E_m}.$$
Averaging over $V$ gives $\langle V_{nn}V_{mm}\rangle=\langle|V_{nm}|^2\rangle=\epsilon\int|\psi_n|^2|\psi_m|^2d^dr$, which is replaced by $\epsilon\,c(E_n-E_m)$. The second term in $\delta E_n$ is a repulsion between levels, and the first is a correlated random shift.

*Repulsion.* A uniform density exerts no net force because $c$ is even. A density wave $b\cos E\tau$ exerts the force
$$\epsilon b\int d\omega\,\frac{c(\omega)}{\omega}\cos(E-\omega)\tau=2\epsilon b\,S(\tau)\sin E\tau,\qquad S(\tau)=\int_0^\infty d\omega\,c(\omega)\frac{\sin\omega\tau}{\omega},$$
where the first integral is a principal value. By continuity the density changes by $-\rho$ times the energy derivative of the force, which is $-2\epsilon\rho\tau S\,b\cos E\tau$. Thus $A$ changes by $-2\epsilon\rho\tau S\,A$, and $\langle|A|^2\rangle$ changes by $-4\epsilon\rho\tau S\,NK$.

*Random shifts.* These add $i\tau\sum_nV_{nn}e^{iE_n\tau}$ to $A$. The mean square of this term is
$$\epsilon\tau^2\sum_{n,m}c(E_n-E_m)\,e^{i(E_n-E_m)\tau}\to2\epsilon\tau^2N\rho J(\tau),\qquad J(\tau)=\int_0^\infty d\omega\,c(\omega)\cos\omega\tau .$$

The contributions left out here are the self-terms $n=m$, the second-order effect of $V_{nn}$ on the phase factors, and the correction to the uniform pair density. They contain overlaps at $\omega\sim\Delta$. Relative to the terms kept they scale as $(\Delta\tau)^{1-\mu}$, which vanishes for $\Delta\tau\to0$.

*Balance.* Unchanged statistics require the two changes of $\langle|A|^2\rangle$ to cancel:
$$K(\tau)=\frac{\tau J(\tau)}{2S(\tau)} .$$
The definitions imply $J=dS/d\tau$ and $S(0)=0$. Since $J$ is proportional to the return probability of Problem 3, this is equivalent to
$$K=\frac{t\,p(t)}{2\int_0^tp(t')\,dt'} .$$
For $p\propto t^{-D_2/d}=t^{\mu-1}$ the integral in the denominator is $t\,p(t)/\mu$. Hence
$$K=\frac{\mu}{2}=\frac{\eta}{2d},$$
independent of $\tau$ in the stated range.

## Problem 5. Number variance

Find the variance $\Sigma^2$ of the number of levels in a window of width $\omega$ with mean number $n=\rho\omega$, for $\Delta\ll\omega\ll w$. Assume that $K$ is bounded.

**Solution.** The number fluctuation is the density fluctuation integrated over the window. In Fourier space the window has the weight $2\sin(\omega\tau/2)/\tau$. Translation invariance in energy gives $\langle A(\tau)A^*(\tau')\rangle=2\pi\rho K(\tau)\delta(\tau-\tau')$. Therefore
$$\Sigma^2=\frac{\rho}{2\pi}\int_{-\infty}^{\infty}d\tau\,K(\tau)\left[\frac{2\sin(\omega\tau/2)}{\tau}\right]^2=\frac n\pi\int_{-\infty}^{\infty}dx\,K\!\left(\frac{2x}{\omega}\right)\frac{\sin^2x}{x^2}.$$
The argument of $K$ satisfies $\Delta\tau=2x/n$. At fixed $x$ this tends to zero for large $n$, and $K$ tends to the constant of Problem 4. The remaining integral equals $\pi$, so to leading order
$$\Sigma^2=\chi n,\qquad \chi=\frac{\eta}{2d}\qquad(\eta\ll d).$$
The coefficient $\chi$ is the spectral compressibility. Uncorrelated levels have $K=1$ and therefore $\Sigma^2=n$. If instead $c(\omega)$ is constant, then $\eta=0$ and the linear term vanishes.

## Problem 6. A quantum Hall plateau transition

Consider a model two-dimensional electron gas in a semiconductor at 5 T, in a square sample of side 10000 nm. The centre of one spin-resolved Landau level is critical, with an assumed $D_2=$ 1.5. The level has a constant density of states over an assumed width $W=$ 2 meV. Assume further that the localisation length exceeds $L$ throughout a central range $w$ much wider than $\omega=$ 0.002 meV. Take the magnetic length $\ell=\sqrt{\hbar/(eB)}$ as the cutoff $a$, with $e$ the elementary charge. Find the critical exponents, the overlap at $r=$ 50 nm of two states separated by $\omega$, and the number variance in a window of width $\omega$.

**Solution.** With $d=2$, the exponent of the eigenstate correlations is $\eta=2-D_2=$ 0.500. The return probability decays as $t^{-D_2/2}$, with $D_2/2=$ 0.750. Within the range $\hbar/w\ll t\ll\hbar/\Delta$, a tenfold increase of time reduces it to a fraction 0.178 of its earlier value.

A Landau level holds $eB/h$ states per area, so $\nu=eB/(hW)$ and
$$L_\omega=(\nu\omega)^{-1/2}=\ell\sqrt{2\pi W/\omega}.$$
The magnetic length is 11.5 nm and $L_\omega$ is 909 nm. These values satisfy $\ell<r<L_\omega<L$, so the scaling law of Problem 2 applies. Relative to uncorrelated states, the overlap is enhanced by
$$(L_\omega/r)^\eta=\;$$
4.26. For the intensity correlation within a single state, the corresponding factor $(L/r)^\eta$ is 14.1.

The mean level spacing is $\Delta=1/(\nu L^2)=$ 1.65 × 10⁻⁵ meV. The window contains on average $n=\omega/\Delta=$ 121 levels. The leading-order compressibility is
$$\chi=\frac{\eta}{2d}=\frac{2-D_2}{4},$$
with the value 0.125. The number variance is $\chi n=$ 15.1, corresponding to a root-mean-square fluctuation of 3.89 levels. Uncorrelated levels would have the variance 121.

The expansion parameter of the compressibility formula is $\eta/d=$ 0.250 here. The value of $\chi$ is thus the first-order estimate for the model; terms of second order in $\eta/d$ are not determined by the derivation. The exponents of the overlap and of the return probability do not use this expansion. They follow from $D_2$ and Chalker's hypothesis.